**Cathode reservoir: half the early stress, four times the nucleation time**

The program compares a blocked cathode with one joined to a long, current-free reservoir of equal diffusivity and cross-section. As long as the outer ends have no noticeable effect at the junction, the stress there is 2G√(κt/π) for the blocked end and G√(κt/π) with the reservoir, where G is the electron-wind force per atomic volume, κ the stress diffusivity and t the time. A finite-volume solution of the conservation law is asserted to agree with both nucleation times, the halved stress, the half-strength atom supply and the equal integrated tension. Further assertions cover a finite reservoir, an unequal reservoir, a uniform initial tension and the late-time limit. For rough aluminium-line values at 500 K and 1 MA/cm², the output gives about 5.1 h for the blocked end and 20.3 h with the reservoir, with a numerical ratio of 4.0001. When the diffusivity is allowed to grow exponentially with stress, the computed ratio becomes 4.27.

## Verification by program

```python
# Result under test: a long current-free reservoir, equal to the line in
# diffusivity and cross-section, halves the early cathode stress and
# quadruples the nucleation time relative to a blocked cathode.
# Law: d(stress)/dt = d/dx[kappa*(d(stress)/dx + G)], G = 0 in the reservoir.
# kappa = D*B*Omega/(k*T): stress diffusivity; G = Z*e*rho*j/Omega: drive.
# x = 0 is the cathode junction, x > 0 the line; tension is positive.
# Internally: lengths in um, stresses in MPa, and s = kappa*t in um^2.
import numpy as np
from scipy.constants import e, k
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq
from scipy.special import erfc

# Rough typical values for an aluminium line under accelerated test
temperature = 500.0          # K
current_density = 1.0e10     # A/m^2
resistivity = 5.0e-8         # ohm m
charge_number = 4.0          # magnitude of effective charge number
atomic_volume = 1.66e-29     # m^3
modulus = 5.0e10             # Pa
prefactor = 1.0e-8           # m^2/s, effective for the whole section
activation_ev = 0.8          # eV
critical = 300.0             # MPa
line_length = 300.0          # um
reservoir_length = 150.0     # um
initial_tension = 100.0      # MPa, used only in the sensitivity case
heating = 5.0                # K, used only in the sensitivity case
plug_width = 0.5             # um, used only in the sensitivity case
use_temperature = 378.0      # K


def diffusivity(temp):
    return prefactor * np.exp(-activation_ev * e / (k * temp))


def stress_diffusivity(temp):
    """kappa in um^2/h."""
    si_value = diffusivity(temp) * modulus * atomic_volume / (k * temp)
    return si_value * 1e12 * 3600


G = charge_number * e * resistivity * current_density / atomic_volume * 1e-12
kappa = stress_diffusivity(temperature)
coupling = atomic_volume * 1e6 / (k * temperature)    # 1/MPa


def ierfc(z):
    return np.exp(-z * z) / np.sqrt(np.pi) - z * erfc(z)


def reservoir_profile(x, s):
    return G * np.sqrt(s) * ierfc(abs(x) / (2 * np.sqrt(s)))


def finite_reservoir_stress(s, length):
    return G * np.sqrt(s) * (1 / np.sqrt(np.pi) + ierfc(length / np.sqrt(s)))


s_blocked = np.pi * critical**2 / (4 * G**2)
s_reservoir = np.pi * critical**2 / G**2


def simulate(res_len, line_len, s_end, dx=0.5, area=1.0, diff=1.0,
             stress_coupling=0.0, initial=0.0):
    """Finite volumes from the conservation law; both outer ends blocked.
    area and diff are reservoir/line ratios. Zero res_len: blocked cathode."""
    n_res = int(round(res_len / dx))
    n = n_res + int(round(line_len / dx))
    face = np.arange(1, n)
    drive = np.where(face > n_res, G, 0.0)
    conductance = np.where(face < n_res, area * diff, 1.0)
    cell_area = np.where(np.arange(n) < n_res, area, 1.0)

    def junction(stress):
        if n_res == 0:
            return stress[0] + G * dx / 2
        g = area * diff
        return (g * stress[n_res - 1] + stress[n_res] + G * dx / 2) / (g + 1)

    def rate(s, stress):
        flux = np.zeros(n + 1)
        mean = 0.5 * (stress[1:] + stress[:-1])
        flux[1:-1] = (conductance * np.exp(stress_coupling * mean)
                      * (np.diff(stress) / dx + drive))
        if n_res > 0:
            top = junction(stress)
            flux[n_res] = (np.exp(stress_coupling * top)
                           * ((stress[n_res] - top) / (dx / 2) + G))
        return np.diff(flux) / (dx * cell_area)

    sol = solve_ivp(rate, (0.0, s_end), np.full(n, initial), method="LSODA",
                    lband=1, uband=1, rtol=1e-7, atol=1e-6)
    assert sol.success
    return {"s": sol.t, "top": junction(sol.y), "final": sol.y[:, -1],
            "x": (np.arange(n) + 0.5 - n_res) * dx, "dx": dx,
            "n_res": n_res, "initial": initial}


def nucleation(run):
    """s at which the junction stress first reaches the critical stress."""
    reached = np.nonzero(run["top"] >= critical)[0]
    assert len(reached) > 0 and reached[0] > 3
    i = reached[0]
    part = slice(i - 3, i + 3)
    squared = (run["top"][part] - run["initial"])**2
    curve = PchipInterpolator(squared, run["s"][part])
    return float(curve((critical - run["initial"])**2))


def stress_at(run, s):
    return float(np.sqrt(PchipInterpolator(run["s"], run["top"]**2)(s)))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Closed profile against time integration of the heat kernel.
# The substitution s = u^2 removes the endpoint singularity.
for x in (0.0, 10.0, -25.0):
    def kernel(u):
        decay = np.exp(-x * x / (4 * u * u)) if u > 0 else float(x == 0)
        return G * decay / np.sqrt(np.pi)
    integral = quad(kernel, 0, np.sqrt(s_reservoir), epsabs=1e-10)[0]
    assert close(integral, reservoir_profile(x, s_reservoir), 1e-7)

# Blocked and reservoir cases, on two meshes
blocked = simulate(0, line_length, 1.2 * s_blocked)
joined = simulate(reservoir_length, line_length, 1.2 * s_reservoir)
num_b, num_r = nucleation(blocked), nucleation(joined)
fine_b = nucleation(simulate(0, line_length, 1.2 * s_blocked, dx=0.25))
fine_r = nucleation(simulate(reservoir_length, line_length,
                             1.2 * s_reservoir, dx=0.25))
assert close(fine_b, s_blocked, 1e-3)
assert close(fine_r, s_reservoir, 1e-3)
assert close(fine_r / fine_b, 4.0, 2e-3)
mesh_shift = max(abs(num_b / fine_b - 1), abs(num_r / fine_r - 1))
assert mesh_shift < 2e-3
for fraction in (0.1, 0.3, 1.0):
    s = fraction * s_blocked
    assert close(stress_at(joined, s) / stress_at(blocked, s), 0.5, 5e-3)

# Shape, supply from the reservoir, and equal integrated tension
assert joined["final"].max() < joined["top"][-1]
assert blocked["final"].max() < blocked["top"][-1]
below = joined["final"][joined["n_res"] - 1]
supply = (joined["top"][-1] - below) / (joined["dx"] / 2) / G
assert close(supply, 0.5, 5e-3)
tension_ratio = []
for run in (blocked, joined):
    near = run["x"] < line_length / 2
    total = run["final"][near].sum() * run["dx"]
    tension_ratio.append(total / (G * run["s"][-1]))
    assert close(tension_ratio[-1], 1.0, 2e-3)
for position in (-20.25, 20.25):
    value = np.interp(position, joined["x"], joined["final"])
    assert close(value, reservoir_profile(position, joined["s"][-1]), 3e-3)


# Finite reservoir: image formula against the conservation law
def finite_nucleation(length):
    return brentq(lambda s: finite_reservoir_stress(s, length) - critical,
                  0.5 * s_blocked, 1.5 * s_reservoir)


short = nucleation(simulate(15.0, line_length, 1.2 * s_reservoir))
assert close(short, finite_nucleation(15.0), 2e-3)

# Unequal reservoir
area_ratio, diff_ratio = 2.0, 0.5
predicted = (1 + area_ratio * np.sqrt(diff_ratio))**2
unequal = nucleation(simulate(reservoir_length, line_length,
                              1.2 * predicted * s_blocked,
                              area=area_ratio, diff=diff_ratio))
assert close(unequal / s_blocked, predicted, 3e-3)

# Late-time limit on a short structure
late_line, late_res = 40.0, 20.0
late_end = 20 * (late_line + late_res)**2
late_r = simulate(late_res, late_line, late_end)["top"][-1]
late_b = simulate(0, late_line, late_end)["top"][-1]
assert close(late_r, G * late_line**2 / (2 * (late_line + late_res)), 1e-3)
assert close(late_b, G * late_line / 2, 1e-3)
final_stress = G * line_length**2 / (2 * (line_length + reservoir_length))
assert final_stress > critical

# Uniform initial tension
pre_b = nucleation(simulate(0, line_length, 1.2 * s_blocked,
                            initial=initial_tension))
pre_r = nucleation(simulate(reservoir_length, line_length, 1.2 * s_reservoir,
                            initial=initial_tension))
assert close(pre_b / s_blocked, (1 - initial_tension / critical)**2, 3e-3)
assert close(pre_r / pre_b, 4.0, 4e-3)

# Diffusivity proportional to exp(Omega*stress/(k*T))
nonlinear = {}
for dx in (0.5, 0.25):
    nb = nucleation(simulate(0, line_length, 1.2 * s_blocked, dx=dx,
                             stress_coupling=coupling))
    nr = nucleation(simulate(reservoir_length, line_length, 3 * s_reservoir,
                             dx=dx, stress_coupling=coupling))
    nonlinear[dx] = (nb, nr)
non_b, non_r = nonlinear[0.25]
non_shift = max(abs(nonlinear[0.5][i] / nonlinear[0.25][i] - 1)
                for i in (0, 1))
assert non_shift < 3e-3
lower_bound = critical**2 / (2 * G**2)
assert lower_bound < non_b < s_blocked

# Heating, plug width and temperature of use
hot_kappa = stress_diffusivity(temperature + heating)
cold_reservoir_factor = (1 + np.sqrt(kappa / hot_kappa))**2
plug_mean = quad(lambda x: reservoir_profile(x, s_reservoir),
                 0, plug_width / 2)[0] / (plug_width / 2)
plug_drop = critical - plug_mean
use_G = G * use_temperature / temperature
use_blocked = (np.pi * critical**2
               / (4 * stress_diffusivity(use_temperature) * use_G**2))
hours_per_year = 24 * 365.25

print(f"Temperature: {temperature:.0f} K")
print(f"Current density: {current_density * 1e-10:.1f} MA/cm2")
print(f"Resistivity: {resistivity * 1e8:.1f} microohm cm")
print(f"Effective charge number, magnitude: {charge_number:.1f}")
print(f"Atomic volume: {atomic_volume * 1e27:.4f} nm3")
print(f"Effective modulus: {modulus * 1e-9:.0f} GPa")
print(f"Diffusion prefactor: {prefactor * 1e4:.1e} cm2/s")
print(f"Activation energy: {activation_ev:.2f} eV")
print(f"Effective diffusivity: {diffusivity(temperature) * 1e4:.3e} cm2/s")
print(f"Critical stress: {critical:.0f} MPa")
print(f"Line length: {line_length:.0f} um")
print(f"Reservoir length: {reservoir_length:.0f} um")
print(f"Driving gradient G: {G:.3f} MPa/um")
print(f"Stress diffusivity kappa: {kappa:.3f} um2/h")
print(f"Blocked nucleation time: {s_blocked / kappa:.3f} h")
print(f"Reservoir nucleation time: {s_reservoir / kappa:.3f} h")
print(f"Diffusion length sqrt(kappa t), blocked: {np.sqrt(s_blocked):.2f} um")
print(f"Same length, with reservoir: {np.sqrt(s_reservoir):.2f} um")
print(f"Numerical blocked time: {fine_b / kappa:.3f} h")
print(f"Numerical reservoir time: {fine_r / kappa:.3f} h")
print(f"Numerical time ratio: {fine_r / fine_b:.4f}")
print(f"Largest time shift, mesh 0.5 to 0.25 um: {100 * mesh_shift:.4f} %")
print("Numerical stresses at the blocked nucleation time:")
print(f"  blocked: {stress_at(blocked, s_blocked):.2f} MPa")
print(f"  with reservoir: {stress_at(joined, s_blocked):.2f} MPa")
print(f"Reservoir supply / free-drift flux: {supply:.4f}")
print(f"Integrated tension/(G kappa t), blocked: {tension_ratio[0]:.4f}")
print(f"Same ratio, with reservoir: {tension_ratio[1]:.4f}")
print("Time factor over blocked end, finite reservoir:")
for length in (5.0, 10.0, 20.0, 40.0, 150.0):
    print(f"  {length:.0f} um: {finite_nucleation(length) / s_blocked:.4f}")
print(f"Unequal test: area ratio {area_ratio:.1f}, D ratio {diff_ratio:.1f}")
print(f"  time factor, formula: {predicted:.3f}")
print(f"  time factor, numerical: {unequal / s_blocked:.3f}")
print(f"Final stress, example with reservoir: {final_stress:.1f} MPa")
print(f"Late test: line {late_line:.0f} um, reservoir {late_res:.0f} um")
print(f"  numerical final stress ratio: {late_r / late_b:.4f}")
print(f"Omega*critical stress/(kT): {coupling * critical:.3f}")
print("With stress-dependent diffusivity:")
print(f"  blocked time: {non_b / kappa:.3f} h")
print(f"  reservoir time: {non_r / kappa:.3f} h")
print(f"  time ratio: {non_r / non_b:.3f}")
print(f"  lower bound on blocked time: {lower_bound / kappa:.3f} h")
print(f"  largest mesh shift: {100 * non_shift:.4f} %")
print(f"With initial tension {initial_tension:.0f} MPa:")
print(f"  blocked time: {pre_b / kappa:.3f} h")
print(f"  reservoir time: {pre_r / kappa:.3f} h")
print(f"Heating {heating:.0f} K: kappa factor {hot_kappa / kappa:.3f}")
print(f"  time factor if only line is hot: {cold_reservoir_factor:.3f}")
print(f"Plug width {plug_width:.1f} um: stress drop {plug_drop:.2f} MPa")
print(f"Temperature of use (Z fixed, rho ~ T, no initial stress): {use_temperature:.0f} K")
print(f"  blocked time: {use_blocked / hours_per_year:.2f} years")
print(f"  reservoir time: {4 * use_blocked / hours_per_year:.2f} years")
print("every check passed")
```

Printed output:

```
Temperature: 500 K
Current density: 1.0 MA/cm2
Resistivity: 5.0 microohm cm
Effective charge number, magnitude: 4.0
Atomic volume: 0.0166 nm3
Effective modulus: 50 GPa
Diffusion prefactor: 1.0e-04 cm2/s
Activation energy: 0.80 eV
Effective diffusivity: 8.637e-13 cm2/s
Critical stress: 300 MPa
Line length: 300 um
Reservoir length: 150 um
Driving gradient G: 19.303 MPa/um
Stress diffusivity kappa: 37.384 um2/h
Blocked nucleation time: 5.074 h
Reservoir nucleation time: 20.298 h
Diffusion length sqrt(kappa t), blocked: 13.77 um
Same length, with reservoir: 27.55 um
Numerical blocked time: 5.074 h
Numerical reservoir time: 20.297 h
Numerical time ratio: 4.0001
Largest time shift, mesh 0.5 to 0.25 um: 0.0124 %
Numerical stresses at the blocked nucleation time:
  blocked: 300.02 MPa
  with reservoir: 150.01 MPa
Reservoir supply / free-drift flux: 0.5000
Integrated tension/(G kappa t), blocked: 1.0000
Same ratio, with reservoir: 0.9999
Time factor over blocked end, finite reservoir:
  5 um: 1.6143
  10 um: 2.1645
  20 um: 3.0397
  40 um: 3.8692
  150 um: 4.0000
Unequal test: area ratio 2.0, D ratio 0.5
  time factor, formula: 5.828
  time factor, numerical: 5.828
Final stress, example with reservoir: 1930.3 MPa
Late test: line 40 um, reservoir 20 um
  numerical final stress ratio: 0.6667
Omega*critical stress/(kT): 0.721
With stress-dependent diffusivity:
  blocked time: 4.539 h
  reservoir time: 19.397 h
  time ratio: 4.274
  lower bound on blocked time: 3.230 h
  largest mesh shift: 0.0114 %
With initial tension 100 MPa:
  blocked time: 2.254 h
  reservoir time: 9.020 h
Heating 5 K: kappa factor 1.190
  time factor if only line is hot: 3.674
Plug width 0.5 um: stress drop 1.20 MPa
Temperature of use (Z fixed, rho ~ T, no initial stress): 378 K
  blocked time: 0.31 years
  reservoir time: 1.23 years
every check passed
```
